# Why a Falling Channel Current Can Signal Hole Emission from Buffer Acceptors

## The situation

A GaN transistor on silicon is held on at a small drain bias while its substrate is stepped to a large negative voltage. The drain current drops at once, because the substrate acts as a back gate, and then falls further over milliseconds or seconds. The carriers in the channel are electrons, so the slow fall suggests that electrons are being trapped. If the buffer contains acceptors, however, the same fall can come from acceptors that lose holes.

The channel responds to the charge beneath it, whichever carrier changed that charge. What follows covers traps in the buffer. Electron trapping at the surface or in the barrier can also lower the current and has to be excluded separately. So does slow charging of the silicon, because the substrate is treated here as a metal. Lightly doped p-type silicon can deplete and take up part of the voltage step, and the current then falls as an inversion layer forms. In the example below, with silicon doped at $10^{15}$ cm⁻³, this fall could be comparable with the trap signal. At $10^{18}$ cm⁻³ or more it is negligible.

## What happens to the charge

An acceptor is either neutral, A⁰, or negative, A⁻. Four processes connect the two states:

| Process | Change in trap charge | Current |
|---|---:|---|
| electron capture, A⁰ + e⁻ → A⁻ | −1 | falls |
| hole emission, A⁰ → A⁻ + h⁺ | −1 | falls |
| electron emission, A⁻ → A⁰ + e⁻ | +1 | rises |
| hole capture, A⁻ + h⁺ → A⁰ | +1 | rises |

The last column assumes that the mobile carriers have been exchanged with the contacts. This matters because no trap event changes the total charge by itself. Just after hole emission, A⁻ and h⁺ sit side by side and their charges cancel. Just after electron capture, a free electron has become a bound one at the same place. The buffer becomes more negative when the hole leaves, or when a contact replaces the captured electron. Both routes then end with one extra negative charge at the acceptor.

## How buffer charge gates the channel

The algebra uses atomic units, with charge measured in units of the elementary charge. Depth $z$ runs from the channel at $z=0$ to the substrate at $z=L$, and the gate lies at $z=-b$. All electrode voltages are held fixed, and charge varies with depth alone.

Treat the channel first as a perfect conductor. A sheet of charge $Q$ per area at depth $z$ raises the local potential by $\phi$. The fields towards the channel and the substrate are $\phi/z$ and $\phi/(L-z)$, so Gauss's law gives

$$
\frac{\varepsilon}{4\pi}\left(\frac{\phi}{z}+\frac{\phi}{L-z}\right)=Q .
$$

The first term is the flux ending on the channel. Its share of the total is

$$
w(z)=\frac{1/z}{1/z+1/(L-z)}=\frac{L-z}{L}=1-\frac zL .
$$

The channel therefore acquires the image charge $-Qw$. Since electrons carry charge −1, their sheet density changes by $\delta n=+Qw$. Negative buffer charge removes electrons, and does so most strongly when it lies close to the channel.

A real two-dimensional electron gas has a finite density of states, so its potential moves by some $\delta\phi$. With $W=\int\delta\rho\,w\,dz$ for a distributed charge density $\delta\rho$, the charge balance on the channel is

$$
-\delta n=(C_b+C_s)\,\delta\phi-W,\qquad
C_b=\frac{\varepsilon_b}{4\pi b},\quad C_s=\frac{\varepsilon}{4\pi L}.
$$

The source fixes the Fermi level. Raising the potential by $\delta\phi$ lowers the electron energies by the same amount, hence $\delta n=D_T\,\delta\phi$. Substituting $\delta\phi=\delta n/D_T$ and collecting $\delta n$ gives

$$
\boxed{\delta n=\frac{W}{1+(C_b+C_s)/D_T}}
$$

For one parabolic subband of mass $m$, with Fermi level $\mu$ above its bottom, $n=(m/\pi)kT\ln(1+e^{\mu/kT})$. Then

$$
D_T=\frac{dn}{d\mu}=\frac m\pi\,\frac{e^{\mu/kT}}{1+e^{\mu/kT}}
=\frac m\pi\left(1-e^{-\pi n/(mkT)}\right),
$$

because $1+e^{\mu/kT}=e^{\pi n/(mkT)}$. The result is linear in the added charge and holds while $D_T$ changes little.

### Where the hole goes

Let $S$ acceptors per area at depth $z_a$ emit holes that come to rest at $z_h$. The two charges are $-S$ and $+S$, so

$$
W=-S\,[w(z_a)-w(z_h)]=-S\,\frac{z_h-z_a}{L}.
$$

If the hole has not moved, $W=0$. If it moves deeper, the current falls. If it piles up nearer the channel without recombining, the current rises.

A hole absorbed by the substrate leaves $W=-Sw(z_a)$. The same holds for a hole that recombines in the channel: the source restores the electron density required by the remaining fixed charge. Electron capture supplied by a contact also leaves $-Sw(z_a)$. For equal numbers of acceptors at equal depth, the back-gating is then identical in sign and size.

At small drain bias $I\propto n\mu_n$. If the mobility follows $\mu_n\propto n^\gamma$, then $\delta I/I=(1+\gamma)\,\delta n/n$ for small changes, and the current follows the sign of $\delta n$ when $\gamma>-1$.

## Which process sets the time

Let $N_0$ and $N_-$ be the densities of neutral and negative acceptors, and $n_b$ and $p$ the free-electron and hole densities in the buffer. With emission rates $e$ and capture coefficients $c$,

$$
\frac{dN_-}{dt}=(e_p+c_n n_b)N_0-(e_n+c_p p)N_- .
$$

Suppose holes are swept away, so $p\approx0$, and electron emission across the large remaining gap is negligible. Since $dN_0/dt=-dN_-/dt$, the neutral density decays exponentially, and in the linear regime

$$
\delta n(t)=\delta n_\infty\left(1-e^{-t/\tau}\right),\qquad
\frac1\tau=e_p+c_n n_b .
$$

Both processes enter with the same sign, so one transient at one temperature cannot separate them.

The emission rate follows from equilibrium, where $e_pN_0=c_p\,p\,N_-$. Let $E_A$ be the acceptor level and $E_F$ the Fermi level, both measured from the valence band, and let A⁰ have $g$ states for each state of A⁻. For nondegenerate holes

$$
\frac{N_-}{N_0}=\frac1g e^{(E_F-E_A)/kT},\quad
p=2\left(\frac{m_hkT}{2\pi}\right)^{3/2}e^{-E_F/kT},\quad
c_p=\sigma_p\sqrt{\frac{8kT}{\pi m_h}} .
$$

The Fermi level cancels in the product. Since $(2\pi)^{3/2}=\sqrt8\,\pi^{3/2}$, the prefactor is $2\sqrt8/[\sqrt\pi\,(2\pi)^{3/2}]=2/\pi^2$, and

$$
\boxed{e_p=\frac{2\sigma_p m_h(kT)^2}{\pi^2g}\,e^{-E_A/kT}}
$$

Hole emission needs no free electrons. It dominates when $n_b<e_p/c_n$.

## How large the effect is

Take a 20 nm barrier and a 4000 nm buffer with carbon doping from 300 to 1000 nm. The layer holds $5\times10^{16}$ cm⁻³ acceptors, 0.9 eV above the valence band, and $3\times10^{16}$ cm⁻³ donors. In its neutral part the donors are balanced by A⁻, leaving $2\times10^{16}$ cm⁻³ of A⁰. The temperature is 400 K and the substrate step is −100 V.

Some acceptors near the channel are already ionized before the step. With a 3.4 eV gap, the built-in potential is about $3.4-0.9=2.5$ V. If depletion extends from $z_1$ to $z_d$, the field above the layer is $4\pi N_0(z_d-z_1)/\varepsilon$ and falls linearly to zero at $z_d$. Integrating it gives

$$
V_{\rm bi}=\frac{4\pi N_0}{\varepsilon}\left[z_1(z_d-z_1)+\frac{(z_d-z_1)^2}{2}\right]
=\frac{2\pi N_0}{\varepsilon}(z_d^2-z_1^2),
$$

hence $z_d=470$ nm. This assumes that the substrate potential before the step leaves no field below the layer. A substrate potential 2.5 V higher would already have ionized about 4% of the remaining neutral acceptors, at the bottom of the layer. The slab from 470 to 1000 nm can still emit holes. Its sheet density is $2\times10^{16}\times5.30\times10^{-5}=1.06\times10^{12}$ cm⁻², and its mean weight is $1-735/4000=0.816$.

The product is $8.65\times10^{11}$ cm⁻². The finite density of states divides it by 1.033, giving $\delta n=-8.37\times10^{11}$ cm⁻². A numerical Poisson solution with a thermal electron gas of zero thickness agrees to these digits.

The step itself takes the channel from $8.42$ to $7.15\times10^{12}$ cm⁻². Acceptor charging then takes it slowly to $6.31\times10^{12}$ cm⁻², a further current loss of 11.7% at fixed mobility. For $\gamma=-0.5$ and $+0.5$ the loss is 6% and 17%. The slab field remains directed towards the substrate, at no less than about 0.21 MV/cm, so the holes are still driven away at the end.

Holes stopped at 2000 nm would reduce the slow fall to $3.2\times10^{11}$ cm⁻². Holes held 5 nm below the channel would instead raise the density by $1.9\times10^{11}$ cm⁻².

With $\sigma_p=10^{-14}$ cm², $m_h=1.5$ and $g=2$, the emission rate is 16.5 s⁻¹, a time of 61 ms. With an electron cross section of $10^{-17}$ cm², capture matches this rate at $n_b=5.9\times10^{10}$ cm⁻³. That requires an electron Fermi level about 0.62 eV below the conduction band. With the Fermi level at the acceptor, the equilibrium electron density is about $10^{-13}$ cm⁻³, so capture needs injected or leaking electrons.

## What separates the two explanations

Compare this emitter with an equal sheet of initially neutral acceptors 1.7 eV above the valence band, fed by $5.9\times10^{10}$ cm⁻³ electrons. The supply was chosen to match the rates at 400 K, and there the two current traces coincide. At 420 K, with that supply held fixed, emission proceeds at 63 s⁻¹ and capture at 16.9 s⁻¹.

**Change the temperature.** Suppose first that the capture cross sections do not depend on temperature. For emission, $\ln(\tau^{-1}/T^2)$ against $1/kT$ then has slope $-E_A$, and the simulated transients return 0.90 eV. At constant electron supply the capture rate varies as $\sqrt T$, and the same plot gives an apparent energy of $-\tfrac32kT\approx-0.05$ eV. If the supply is itself activated by 0.9 eV, however, capture gives 0.85 eV. A cross section that is itself thermally activated adds its barrier to the apparent energy of either process. An activation energy near the acceptor level therefore supports hole emission but does not prove it.

**Change the electron supply, at fixed temperature and field.** From the expression for $1/\tau$,

$$
\frac{\partial\ln(1/\tau)}{\partial\ln n_b}=\frac{c_nn_b}{e_p+c_nn_b}.
$$

This tends to 0 for emission and 1 for capture. Doubling the electrons doubles a capture rate. For the emitter, going from 0.1 to 0.2 of the crossover density changes the rate by $1.2/1.1=1.09$. Temperature must be controlled closely, because heating by 10 K also doubles the emission rate and could pass for a capture signature.

**Change the field.** An emitted hole leaves a negative centre behind. Along the field $F$ its barrier is the maximum of $-1/(\varepsilon r)-Fr$, found at $r=1/\sqrt{\varepsilon F}$, so the barrier is lowered by $2\sqrt{F/\varepsilon}$. This Poole–Frenkel lowering is 0.12 eV at the starting field of 0.25 MV/cm and 0.16 eV at the final peak of 0.41 MV/cm.

Applied in all directions, which overestimates the effect, it would speed emission by factors of 36 and 99. If the lowering instead follows the field component along each escape direction, and vanishes for escape against the field, the averaged factors are about 8 and 17. The 61 ms then shrinks to roughly 8 ms at the starting field and 3.5 ms at the peak, with apparent energies of about 0.81 and 0.77 eV. The crossover electron density rises by the same factors as the emission rate. Measurements at several fields, extrapolated to zero field, are needed before an energy is assigned to a level. The extrapolation should follow a model of the lowering. For fields of 0.2 to 0.4 MV/cm, a straight line in $F$ would give only 0.83 to 0.86 eV for the 0.90 eV level, while a line in $\sqrt F$ gives 0.90 to 0.93 eV, depending on how escape directions are treated. Electron leakage may also depend on field, so this test complements the supply test.

## Transfer to real devices

The level and the buffer thickness are typical of carbon-doped GaN on silicon, but the doping is far below the roughly $10^{18}$ cm⁻³ or more common in such buffers. The cross sections are rough, and the emission time scales inversely with $\sigma_p$. The electron supply used in the comparison is large for a blocking buffer. Drifting at $10^7$ cm/s, $5.9\times10^{10}$ cm⁻³ electrons carry about 0.1 A/cm². At a leakage of $10^{-4}$ A/cm² and the same speed, capture with the assumed cross section would take about a minute.

Heavy doping breaks the assumption that the layer empties, in this example once the density of A⁰ exceeds about $1.2\times10^{17}$ cm⁻³. What follows depends on whether holes can leave the layer. If they can, as in the example, the layer goes on charging negatively until no field remains below it. At $10^{18}$ cm⁻³ of A⁰ the final state, with the charge gathered at the top of the layer, needs about $1.4\times10^{13}$ cm⁻² of negative charge, more than the channel has electrons, so the slow fall can empty the channel. Spread evenly through the layer, about $8\times10^{12}$ cm⁻² already cancels the field below and leaves the channel nearly, but not fully, depleted.

If a barrier beneath the layer holds the holes back, they leave its top and are captured at its bottom until the field inside vanishes. Suppose the charged edges are thin, and let the layer thickness be $d=700$ nm. The full voltage then drops across $L-d$ instead of $L$, and the back-gating grows by $L/(L-d)$. The slow part is $d/(L-d)=700/3300=0.21$ times the immediate drop of $1.27\times10^{12}$ cm⁻², or $2.7\times10^{11}$ cm⁻². This is about one third of the value above, with the same sign. Its time also depends on hole transport and repeated capture, so $1/e_p$ no longer gives it directly.

The other corrections sized for the example are smaller than the Poole–Frenkel effect. Retrapping slows the transient by a few per cent at the assumed hole mobility of 10 cm²/Vs, and lowers the rate by nearly 30% at 1 cm²/Vs. Hole masses of 1 to 2 change the rate by a third either way. Thermally assisted tunnelling through a triangular barrier, without the Coulomb attraction, multiplies the emission rate by about 2.5 at the peak field when all hole energies are included and escape is along the field. Averaged over directions as above, the factor is about 1.4. It grows for lighter holes. The tunnelling factor of 1.09 in the numerical output is only the largest weight at a single energy, not this total. The finite thickness of the electron gas increases the size of $\delta n$ by about 2% when the Schrödinger and Poisson equations are solved together. The 0.3% in the numerical output only moves a thin sheet to the mean depth of the gas, and leaves out its spread and the shift of its subband energy. The peak buffer field, 0.48 MV/cm, is well below a rough breakdown field of 3 MV/cm.

In practice, a slow current fall traced to the buffer should first be recorded as negative charging. Assigning it to hole emission requires a rate insensitive to electron supply, a field-corrected energy consistent with the acceptor, and a path that takes the holes away from the channel or into a contact. The numerical output lists the remaining inputs and intermediate values.

## Table of computed values

```
Barrier, buffer depth: 20, 4000 nm
Carbon layer: 300 to 1000 nm
Permittivity barrier, GaN: 9, 9.5
Electron, hole mass: 0.2, 1.5 electron masses
Gap, hole-emitter level, deep level: 3.4, 0.9, 1.7 eV
Acceptors, donors: 5.00e+16, 3.00e+16 cm-3
Hole, electron cross section: 1.0e-14, 1.0e-17 cm2
Neutral-acceptor degeneracy: 2
Temperature, substrate step: 400 K, -100 V
Polarization sheet: 1.100e+13 cm-2
Effective gate potential: -0.8 V
Built-in potential: 2.5 V
Initial depletion edge: 470.37 nm
Neutral acceptor sheet to empty: 1.0593e+12 cm-2
Mean electrostatic weight: 0.8162
Channel density before substrate step: 8.4225e+12 cm-2
Density just after step: 7.1508e+12 cm-2
Density after acceptor charging: 6.314e+12 cm-2
Slow density change, Poisson: -8.3684e+11 cm-2
Slow density change, formula: -8.3723e+11 cm-2
Slow current change at fixed mobility: -11.703 percent
Mesh-halving shift of slow change: -0.15821 cm-2
Change with holes held at 5 nm: 1.8727e+11 cm-2
Change with holes held at 2000 nm: -3.2429e+11 cm-2
Change with holes held at 3500 nm: -7.0873e+11 cm-2
Hole emission rate, detailed balance: 16.475 s-1
Hole emission rate, formula: 16.475 s-1
Hole emission time: 0.060696 s
Electron capture coefficient: 2.7783e-10 cm3/s
Electron density for equal rates: 5.93e+10 cm-3
Its Fermi distance below conduction band: 0.61633 eV
Electron density with Fermi level at acceptor: 1.0963e-13 cm-3
Largest trace difference / total fall: 1.0282e-13
Rates at 380 K, emission / capture: 3.764 / 16.06 s-1
Rates at 400 K, emission / capture: 16.48 / 16.48 s-1
Rates at 420 K, emission / capture: 63 / 16.89 s-1
Apparent energy, hole emission: 0.90002 eV
Apparent energy, constant-supply capture: -0.051577 eV
Apparent energy, activated-supply capture: 0.84842 eV
Emitter rate ratio, electrons 0.1 to 0.2 of crossover: 1.0909
Capture rate ratio when electrons double: 2
Slab field at start, final minimum, final peak: 0.250, 0.215, 0.413 MV/cm
Poole-Frenkel lowering, start / peak: 0.123 / 0.158 eV
Poole-Frenkel rate factor, start / peak: 35.6 / 98.6
Thermally assisted tunnelling factor at peak: 1.0922
Hole mobility used for retrapping: 10 cm2/Vs
Rate with retrapping / without: 0.9533
Emission rate factor for 10 K heating: 1.9862
Rate factor for hole mass 1 / 2: 0.667 / 1.333
2DEG centroid estimate: 1.8825 nm
Centroid effect on density change: 0.30535 percent
Current ratio, mobility exponent -0.5 / 0 / 0.5: 0.9397 / 0.8830 / 0.8297
Peak buffer field / rough breakdown: 0.480 / 3 MV/cm
```
